Four-Probe Resistance of a Perfect Wire with Two Absorbing Probes

**Problem**

A straight wire has one conducting channel, open to both spins, and no scatterers. Current contacts 1 on the left and 2 on the right feed it without reflection. Between them sit two identical voltage probes, first 3 and then 4, counted from the left. A passing electron is absorbed by a probe with probability ε, where 0 < ε ≤ 1, and otherwise continues in its direction. A probe never reflects it directly. The probes draw no net current: each absorbed electron is replaced by one with no phase memory, emitted to the left or right with equal probability. Take ε independent of energy and neglect interactions between electrons in the wire.

(a) Show that the voltage between the probes, divided by the current through the wire, is

R = (h/2e²) ε/(2 − ε).

(b) The wire itself is perfect. Where does this resistance come from? What happens if the probes have different absorption probabilities, or if an incoherent scatterer lies between them?

(c) Can a quantum mechanical contact absorb without reflecting? What changes if a probe is connected through a single mode?

(d) Evaluate the voltages, current and resistance for ε = 0.4 and a drive of 100 µV. For a wire in the rough regime of GaAs at 4.2 K, estimate the main corrections.

**Solution**

**(a) Currents and potentials**

Let f(E) be the occupation of the right-moving states at energy E above the band bottom. With two spins, their particle current is

2 ∫ (dk/2π) v f = (2/h) ∫ f dE,

because v = dE/(ħ dk). The velocity has cancelled the density of states. Define r = ∫ f dE for right movers and l in the same way for left movers. The net particle current to the right is then

J = (2/h)(r − l).

A reservoir with chemical potential μ, measured from the band bottom, fills the states it emits so that ∫ f dE = μ, apart from a thermal tail that is negligible when μ ≫ kT. Within the wire, r and l need not belong to Fermi distributions. They are simply energy integrals, and since ε is constant they obey the same linear rules as the occupations.

Consider a probe at potential μ. Let r_in arrive from its left and l_in from its right. A fraction 1 − ε of each passes. The strength of the emission follows from equilibrium: if both incoming streams and the probe have potential μ, each outgoing stream must also equal μ. The transmitted part supplies (1 − ε)μ, so the probe must supply εμ in each direction. Therefore

r_out = (1 − ε) r_in + εμ,

l_out = (1 − ε) l_in + εμ.

The probe absorbs ε(r_in + l_in) and emits 2εμ. Zero net current requires these to be equal:

μ = (r_in + l_in)/2.

At probe 3 the stream from the left is μ1. The stream from the right started at contact 2 and passed probe 4, so it is (1 − ε)μ2 + εμ4. At probe 4 the roles are reversed. Thus

2μ3 = μ1 + (1 − ε)μ2 + εμ4,

2μ4 = μ2 + (1 − ε)μ1 + εμ3.

Subtract the second equation from the first:

2(μ3 − μ4) = εμ1 − εμ2 − ε(μ3 − μ4).

Collecting the probe potentials on the left gives

μ3 − μ4 = [ε/(2 + ε)] (μ1 − μ2).

Adding the two equations instead gives

2(μ3 + μ4) = (2 − ε)(μ1 + μ2) + ε(μ3 + μ4),

so μ3 + μ4 = μ1 + μ2. The probe potentials lie symmetrically about the mean of the contact potentials.

Between the probes, the right-moving stream is (1 − ε)μ1 + εμ3 and the left-moving stream is (1 − ε)μ2 + εμ4. Their difference is

r − l = (1 − ε)(μ1 − μ2) + ε(μ3 − μ4)

= (μ1 − μ2) [(1 − ε)(2 + ε) + ε²]/(2 + ε).

Since (1 − ε)(2 + ε) = 2 − ε − ε², this becomes

r − l = (μ1 − μ2)(2 − ε)/(2 + ε).

The probes draw no net current, so this difference is the same everywhere along the wire. The magnitude of the electric current is I = (2e/h)(r − l), where e > 0, and the magnitude of the voltage between the probes is (μ3 − μ4)/e. Hence

R = (μ3 − μ4)/(eI)

= (h/2e²) [ε/(2 + ε)] [(2 + ε)/(2 − ε)]

= (h/2e²) ε/(2 − ε).

This form is the same in Gaussian and SI units. The voltage between the current contacts gives the two-terminal resistance

R₁₂ = (μ1 − μ2)/(eI) = (h/2e²)(2 + ε)/(2 − ε).

For weak absorption R ≈ (h/2e²)ε/2, which vanishes as ε → 0. At ε = 0 itself the probes are disconnected and their potentials are undefined. At ε = 1 every electron enters each probe it meets. The wire then consists of three ballistic sections in series, each joining two reservoirs and having resistance h/2e². The voltmeter spans one section, so R = h/2e² and R₁₂ = 3h/2e², as the formulas give.

**(b) The probes are the scatterers**

Insert μ = (r_in + l_in)/2 into the outgoing stream of a single probe:

r_out = (1 − ε/2) r_in + (ε/2) l_in.

On average, the probe acts like an incoherent scatterer with transmission 1 − ε/2 and reflection ε/2. The reflection consists of absorbed electrons replaced by electrons going back.

For any incoherent scatterer of transmission T, let D = r − l, which is equal on its two sides. From r_out = T r_in + (1 − T) l_in,

D = r_out − l_in = T(r_in − l_in).

The mean of the two streams is r_in − D/2 on the left and l_in + D/2 on the right. It drops across the scatterer by

r_in − l_in − D = D(1 − T)/T.

For a probe, T = 1 − ε/2, and the drop is Dε/(2 − ε). The mean of the values on the two sides is (r_in + l_in)/2, which is the probe's own potential. Each probe therefore sits halfway down the drop that it causes. The voltmeter sees the second half of the drop at probe 3 and the first half of the drop at probe 4. Two halves make one full drop, which is the result of part (a).

If the absorption probabilities are ε₃ and ε₄, the same argument gives

R = (h/2e²) ½ [ε₃/(2 − ε₃) + ε₄/(2 − ε₄)].

An incoherent scatterer of transmission T between the probes adds its entire drop, so it adds (h/2e²)(1 − T)/T. In the perfect wire there is no such term, and R does not depend on the distance between the probes.

**(c) Quantum mechanical contacts**

A probe with two modes, P and Q, can absorb without reflection. Let t = √(1 − ε) and q = √ε, and choose these outgoing amplitudes:

- A wave from the left gives t to the right and q in P.
- A wave from the right gives t to the left and q in Q.
- A wave from P gives q to the left and −t in Q.
- A wave from Q gives q to the right and −t in P.

Every set of amplitudes has norm t² + q² = 1. The waves from the left and from Q share two outputs, and their overlap is tq − qt = 0. The same holds for the waves from the right and from P. All other pairs share no output. The scattering matrix is therefore unitary, and it is also symmetric, as time reversal without a magnetic field requires. Neither probe reflects a wave back along the wire, so there is no round trip between them and each outgoing mode is reached from a given incoming mode by at most one path. The phase gathered between the probes then drops out of every probability.

A single probe mode cannot do this. Without reflection, waves from the left and right would share just one output, the probe mode. Their overlap there would have magnitude ε, which unitarity forbids for ε > 0. Symmetry and unitarity still leave some freedom in a one-mode contact. We choose the symmetric one that leaves the wire perfect as ε → 0, with real wire amplitudes

a = (s − 1)/2 for reflection,

b = (s + 1)/2 for transmission,

with s = √(1 − 2ε) and ε ≤ 1/2. The probabilities add up, since a² + b² + ε = (1 + s²)/2 + ε = 1. The waves from the two sides are orthogonal, since 2ab + ε = (s² − 1)/2 + ε = 0.

Electrons can now bounce between the probes. Each round trip contributes a phase 2kL, where L is the probe separation. If this phase is spread evenly, paths with different numbers of round trips do not interfere on average, and probabilities may be added. Direct reflection a² then joins the ε/2 returned by the probe:

a² + ε/2 = (1 − s)²/4 + (1 − s²)/4 = (1 − s)/2.

The effective transmission is (1 + s)/2. By symmetry the probe still sits halfway down its drop, so the argument of part (b) gives

R = (h/2e²)(1 − s)/(1 + s) when the transmission probabilities are averaged uniformly over the phase, as a wide spread of electron energies does. This is not the same as averaging the sharp-phase R over kL; the two agree only to leading order in ε.

For small ε, s ≈ 1 − ε and this again tends to (h/2e²)ε/2.

If the phase is sharp, even this leading term changes. For ε ≪ 1, a ≈ −ε/2 and b ≈ 1 − ε/2. A wave from contact 1 reaches probe 3 directly and after reflection at probe 4. Writing c = cos 2kL, the transmission probabilities into probe 3 are, to second order in ε,

T₃₁ ≈ ε(1 − εc), T₃₂ ≈ ε(1 − ε), T₃₄ ≈ ε².

Only potential differences matter here, so measure potentials from μ2 in units of μ1 − μ2. Then μ1 = 1 and μ2 = 0. To the order needed, μ4 = 1/2. Zero current at probe 3 gives

μ3 = (T₃₁ + T₃₄μ4)/(T₃₁ + T₃₂ + T₃₄)

≈ (1 − εc + ε/2)/(2 − εc)

≈ 1/2 + (ε/4)(1 − c).

Mirror symmetry gives μ4 ≈ 1/2 − (ε/4)(1 − c). The current factor r − l is 1 to leading order, so

R ≈ (h/2e²)(ε/2)(1 − cos 2kL).

Weak coupling alone therefore does not ensure the result of part (a). Contacts free of reflection do ensure it. Weak one-mode contacts of the kind chosen here give it to leading order in ε once the phase is averaged evenly.

**(d) Numbers**

Take ε = 0.4 and measure potentials from that of contact 2 instead of from the band bottom, so that μ2 = 0. This is allowed because the equations for the probe potentials keep their form when all potentials are shifted equally. As fractions of μ1 the probe potentials are

μ3/μ1 = ½[1 + 0.4/2.4] = 0.5833,

μ4/μ1 = ½[1 − 0.4/2.4] = 0.4167.

With 100 µV across the wire, the probe voltages relative to contact 2 have magnitudes 58.33 µV and 41.67 µV, a difference of 16.67 µV. The resistance unit h/2e² is 12906 Ω, so

I = (100 µV/12906 Ω)(1.6/2.4) = 5.165 nA,

R = 12906 Ω × 0.4/1.6 = 3227 Ω,

R₁₂ = 12906 Ω × 2.4/1.6 = 19360 Ω.

In Gaussian units R is 3.590 × 10⁻⁹ s/cm.

The same model can be followed electron by electron. Of 400000 simulated electrons injected from the left, a fraction 0.6660 ± 0.0007 reached the right contact, against 2/3 from the formula. With injection from the left alone, the mean number of absorptions at a probe per injected electron is 2εμ/μ1. The difference between the two probes, divided by 2ε and by the fraction that crossed, gave R = 0.2493 ± 0.0022 in units of h/2e², against 0.25. The uncertainties are one standard error.

For the comparison with a real wire, take an effective mass of 0.067 electron masses, a Fermi energy of 5 meV, a subband spacing of 20 meV and a backscattering length of 10000 nm. These are rough values for a clean GaAs quantum wire. The probe separation of 500 nm and ε = 0.4 are chosen; such strong absorption makes the probes invasive. Real wires have some backscattering. A thin slice dx reflects with probability dx/ℓ, where ℓ is the backscattering length, and part (b) shows that incoherent slices add up to (h/2e²)L/ℓ. Here L/ℓ = 0.05, which adds about 645 Ω, or 20% of the ideal R. This is an average over many wires. At 4.2 K waves reflected at different points still interfere partly, so with weak random disorder the added term in a single wire scatters about its average by roughly half of it, which is about a tenth of the total R. Real contacts may also reflect. With the one-mode contacts of part (c) at the same ε and 4.2 K, R becomes 4928 Ω, 53% above the ideal value. The value 3227 Ω is thus the contribution of ideal probes, not a prediction for a complete device. Interactions between electrons in the wire are a further omission, and their effect on R is not sized here. They need not be weak: at this Fermi energy the density is about 6 × 10⁵ electrons per cm, and with a dielectric constant of 12.9 the unscreened Coulomb energy at the mean spacing is about 7 meV, larger than the Fermi energy.

The thermal result for one-mode contacts lies close to the uniform phase average of 4930 Ω. The reason is the spread of the round-trip phase: an energy change kT alters 2kL by about 2LkT/(ħv). The thermal length ħv/(kT) is 295 nm, so this change is 2 × 500/295 ≈ 3.4 radians, and the thermal distribution covers several such steps. With a sharp phase, and all else fixed, R ranged from zero to 9002 Ω over 256 equally spaced values of kL between 0 and π. Cooling a wire with reflecting contacts can therefore expose a strong dependence on Fermi energy and probe separation.

The remaining thermal errors are small. The missing weight at the band bottom is 1.0 × 10⁻⁶ of the full thermal weight, and the occupation at the bottom of the second subband is about 10⁻¹⁸. Thermal occupation therefore does not spoil the one-channel description for these parameters. Of the corrections estimated here, those from the contacts and the backscattering are the largest; interactions remain unestimated. Further values of R for other ε are in the numerical output.

Calculated quantities

```
WORKED EXAMPLE: INPUTS
absorption probability eps = 0.40
drive between current contacts = 100.0 uV
temperature = 4.2 K
effective mass = 0.067 electron masses (rough)
Fermi energy above band bottom = 5.0 meV (rough)
subband spacing = 20.0 meV (rough)
probe separation = 500 nm
backscattering length = 10000 nm (rough)
IDEAL MODEL
resistance unit h/(2e^2) = 12906.40 ohm
scaled potential of left probe = 0.58333
scaled potential of right probe = 0.41667
left probe voltage magnitude = 58.333 uV
right probe voltage magnitude = 41.667 uV
probe voltage difference = 16.667 uV
scaled current = 0.66667
current = 5.1654 nA
four-probe resistance = 3226.60 ohm
four-probe resistance, Gaussian = 3.5901e-09 s/cm
two-terminal resistance = 19359.61 ohm
RESISTANCE AGAINST ABSORPTION
eps = 0.01: 0.00503 h/(2e^2), 64.86 ohm
eps = 0.10: 0.05263 h/(2e^2), 679.28 ohm
eps = 0.40: 0.25000 h/(2e^2), 3226.60 ohm
eps = 0.70: 0.53846 h/(2e^2), 6949.60 ohm
eps = 1.00: 1.00000 h/(2e^2), 12906.40 ohm
RANDOM HISTORIES at eps = 0.40
number of electrons = 400000
four-probe resistance = 0.2493 h/(2e^2)
its standard error = 0.0022 h/(2e^2)
fraction reaching right contact = 0.6660
its standard error = 0.0007
NEGLECTED EFFECTS
added backscattering resistance = 645.5 ohm
relative to ideal result = 20.0 percent
Fermi wavelength = 67.0 nm
thermal length hbar v/(kT) = 294.7 nm
one-mode contacts, coherent minimum = 0.0 ohm
one-mode contacts, coherent maximum = 9002.4 ohm
one-mode contacts, phase average = 4929.8 ohm
one-mode contacts at 4.2 K = 4927.5 ohm
4.2 K change from ideal = 52.7 percent
missing thermal weight at band bottom = 1.00e-06
occupation at second subband bottom = 1.00e-18
```
